# Channel-charging frequency of a long MOS transistor

## Problem

The gate of a metal-oxide-silicon (MOS) transistor charges the inversion channel through the oxide, but the balancing charge must flow along the channel from its contacts. A high channel resistance can therefore distort a capacitance measurement even when the oxide is an excellent insulator.

Consider a uniform channel with sheet resistance $r=10\ \mathrm{k\Omega}$ per square, gate-to-channel capacitance per area $c=1\ \mathrm{\mu F/cm^2}$, length $L=100\ \mathrm{\mu m}$ and width $W=100\ \mathrm{\mu m}$.

1. Derive the equation for the channel potential. Identify its charging time and the corresponding frequency scale, and evaluate both.
2. Find the admittance when one end of the channel is contacted. What do capacitance and loss look like at the frequency scale?
3. Derive the low- and high-frequency limits.
4. Repeat the calculation with both ends contacted. At what frequency has the measured capacitance fallen by 1% in each arrangement?
5. Find the relaxation modes and explain the loss peak.
6. Include an ac-grounded silicon body, and judge the result for a real transistor.

## Solution

### 1. The charging equation and its scale

Let $x$ run from the contact at $x=0$ to the other end at $x=L$. A small gate voltage $v_g e^{j\omega t}$, with $\omega=2\pi f$, produces a channel potential $v(x)e^{j\omega t}$. No dc current flows along the channel, so $r$ and $c$ are uniform. The gate is an equipotential, the contacts are ideal, and the oxide does not leak. The silicon body is left out until part 6.

Here $v$ is the electrochemical potential of the carriers, expressed as a voltage. Its gradient drives drift and diffusion together. The capacitance $c$ is correspondingly the change of channel charge per area with the difference between gate voltage and $v$.

The current in the positive $x$ direction is, by Ohm's law,

$$
i(x)=-\frac{W}{r}\frac{dv}{dx}.
$$

The alternating channel charge per area is $c(v-v_g)$: raising the gate makes the channel charge more negative. Charge conservation in a strip of length $dx$ says that charge accumulates at the rate at which incoming current exceeds outgoing current:

$$
j\omega cW(v-v_g)=-\frac{di}{dx}=\frac{W}{r}\frac{d^2v}{dx^2}.
$$

The width cancels, leaving

$$
\frac{d^2v}{dx^2}=j\omega rc\,(v-v_g).
$$

Measure position by $\xi=x/L$. Since $d^2/dx^2=L^{-2}d^2/d\xi^2$,

$$
\frac{d^2v}{d\xi^2}=j\omega\tau\,(v-v_g),\qquad \tau=rcL^2.
$$

The only parameter left in the equation is $\omega\tau$. Setting it to one defines

$$
f_0=\frac{1}{2\pi\tau}=\frac{1}{2\pi rcL^2}.
$$

With $L=10^{-2}\ \mathrm{cm}$,

$$
\tau=(10^4\ \Omega)(10^{-6}\ \mathrm{F/cm^2})(10^{-4}\ \mathrm{cm^2})
=10^{-6}\ \mathrm{s},
$$

$$
f_0=\frac{1}{2\pi(10^{-6}\ \mathrm{s})}=159\ \mathrm{kHz}.
$$

The requested scale is thus near 160 kHz. It is not yet a cutoff: how much the capacitance has changed at $f_0$ depends on the contacts.

The same time follows from the total capacitance $C=cWL=100\ \mathrm{pF}$ and the end-to-end resistance $R=rL/W=10\ \mathrm{k\Omega}$, because $RC=rcL^2$. One factor of $L$ comes from the charge to be supplied and the other from the resistance of its path.

### 2. One contacted end

Let the contact at $x=0$ be at ac ground and let the other end be open:

$$
v(0)=0,\qquad v'(L)=0.
$$

Define $u=v_g-v$ and $k^2=j\omega rc$. Then $u''=k^2u$, with $u(0)=v_g$ and $u'(L)=0$. A hyperbolic cosine centred on the open end has zero slope there; the contact condition fixes its amplitude:

$$
u(x)=v_g\frac{\cosh[k(L-x)]}{\cosh(kL)}.
$$

The current leaving the channel through the contact is $-i(0)=(W/r)v'(0)$. Since $v'=-u'$ and $u'(0)=-v_gk\tanh(kL)$,

$$
-i(0)=\frac{W}{r}v_gk\tanh(kL).
$$

Multiply and divide by $kL$, and use $k^2=j\omega rc$:

$$
Y=\frac{-i(0)}{v_g}
=\frac{WL}{r}k^2\frac{\tanh(kL)}{kL}
=j\omega C\frac{\tanh(kL)}{kL}.
$$

To separate capacitance from loss, set $\theta=f/f_0=\omega\tau$ and $s=\sqrt{\theta/2}$. Since $(1+j)^2=2j$, the root with positive real part is

$$
z=kL=\sqrt{j\theta}=(1+j)s.
$$

Multiply the numerator and denominator of $\tanh z=\sinh z/\cosh z$ by $\cosh(s-js)$. The product formulas give

$$
\sinh(s+js)\cosh(s-js)=\tfrac12(\sinh2s+j\sin2s),
$$

$$
\cosh(s+js)\cosh(s-js)=\tfrac12(\cosh2s+\cos2s).
$$

Therefore

$$
\tanh z=\frac{\sinh2s+j\sin2s}{\cosh2s+\cos2s}.
$$

Division by $z$ multiplies this by $(1-j)/(2s)$. Expanding the product,

$$
(1-j)(\sinh2s+j\sin2s)
=(\sinh2s+\sin2s)-j(\sinh2s-\sin2s).
$$

Hence $\tanh z/z=A-jB$, where

$$
A(\theta)=\frac{\sinh2s+\sin2s}{2s(\cosh2s+\cos2s)},
\qquad
B(\theta)=\frac{\sinh2s-\sin2s}{2s(\cosh2s+\cos2s)}.
$$

Since $j(A-jB)=B+jA$,

$$
Y=\omega C(B+jA).
$$

A meter that represents the device as a conductance $G$ in parallel with a capacitance $C_p$ reports $C_p=AC$ and $G=\omega CB$.

At $f_0$, $A=0.885$ and $B=0.287$. Thus $C_p=88.5\ \mathrm{pF}$, which is 11.5% below $C$. Since $\omega=1/\tau=10^6\ \mathrm{s^{-1}}$, the conductance is

$$
G=(10^6\ \mathrm{s^{-1}})(10^{-10}\ \mathrm F)(0.287)=28.7\ \mathrm{\mu S}.
$$

This conductance represents heating in the channel; no current has leaked through the oxide.

As an independent check, the channel was divided into 500 resistor-capacitor cells and Kirchhoff's equations were solved directly. At $f/f_0=0.1$, 1, 3, 10 and 50, for one and for two contacts, the largest difference from the formulas in $A$ or $B$ was $5.0\times10^{-6}$.

### 3. Low and high frequencies

For small $z$, write $\tanh z=z+az^3+bz^5+\cdots$. The identity $d(\tanh z)/dz=1-\tanh^2z$ gives

$$
1+3az^2+5bz^4+\cdots=1-z^2-2az^4+\cdots.
$$

Equating powers yields $a=-1/3$ and $b=-2a/5=2/15$. With $z^2=j\theta$ and $z^4=-\theta^2$,

$$
\frac{\tanh z}{z}=1-\frac{j\theta}{3}-\frac{2\theta^2}{15}+\cdots,
$$

so, to leading order in each departure from the static result,

$$
A\simeq1-\frac{2\theta^2}{15},\qquad B\simeq\frac{\theta}{3}.
$$

The loss appears at first order in frequency, before the capacitance loss at second order. At $\theta=1$ these expressions give 0.867 and 0.333. Relative to the full values, the first is 2% low and the second 16% high, so $f_0$ already lies outside the range where the leading loss term is accurate.

The low-frequency impedance is

$$
\frac1Y=\frac{1}{j\omega C}\left(1+\frac{j\theta}{3}+\cdots\right)
=\frac{1}{j\omega C}+\frac R3+\cdots,
$$

where $\theta=\omega RC$ was used. The factor $1/3$ has a direct meaning. At low frequency the channel charges almost uniformly, so the current magnitude at $x$ is proportional to the length still to be supplied, $1-x/L$. Averaging the Joule heating gives

$$
\frac RL\int_0^L\left(1-\frac xL\right)^2dx=\frac R3=3.33\ \mathrm{k\Omega}.
$$

For $s\gg1$, $\sinh2s$ and $\cosh2s$ are nearly equal and much larger than the sine and cosine terms. Thus

$$
A\simeq B\simeq\frac1{2s}=\frac1{\sqrt{2\theta}}.
$$

Equivalently, $\tanh(kL)\simeq1$ and

$$
Y\simeq\frac{j\omega cW}{k}=W\sqrt{\frac{j\omega c}{r}}.
$$

The length has disappeared. The charging signal decays over $1/\operatorname{Re}k=\sqrt{2/(\omega rc)}$, and the far end no longer affects the contact. The current grows as $\sqrt\omega$ and leads the gate voltage by $45^\circ$.

### 4. Both ends contacted

Now ground both ends, as when source and drain are tied together. The total length remains $L$. Reflection about the middle leaves the problem unchanged, so $v'(L/2)=0$: no current crosses the midpoint. Each half is a one-contact channel with length $L/2$ and capacitance $C/2$. Its dimensionless frequency is

$$
\omega rc(L/2)^2=\theta/4.
$$

Adding the two equal admittances restores the factor $C$:

$$
Y_2=\omega C\left[B(\theta/4)+jA(\theta/4)\right].
$$

Each half has end-to-end resistance $R/2$, hence low-frequency series resistance $R/6$. Two such branches in parallel give $R/12=833\ \Omega$.

At $f_0$, the two-contact values are $A(1/4)=0.992$ and $B(1/4)=0.0825$. The capacitance is only 0.8% low, compared with 11.5% for one contact. At the same frequency, the capacitance of the same channel can therefore be nearly static or visibly reduced, according to its connection.

For a 1% loss with one contact, the leading expansion gives

$$
\frac{2\theta^2}{15}=0.01,\qquad
\theta=\sqrt{0.075}=0.274,
$$

or $f=0.274f_0=43.6\ \mathrm{kHz}$. Solving $A(\theta)=0.99$ with the full expression gives 43.9 kHz. With two contacts the argument is $\theta/4$, so the frequency is four times larger: 175 kHz. For these values of $r$, $c$ and $L$, this is the upper frequency for a two-contact measurement of the parallel capacitance $C_p$ that tolerates a 1% capacitance loss from channel charging.

### 5. Relaxation modes and the loss peak

In the time domain, with the gate held fixed after a step, the charging equation is

$$
rc\frac{\partial v}{\partial t}=\frac{\partial^2v}{\partial x^2}.
$$

For one contact, $v(0)=0$ allows $\sin(q_nx)$, and the open end requires $\cos(q_nL)=0$. Thus

$$
q_n=\frac{(n+\frac12)\pi}{L},\qquad
\gamma_n=\frac{q_n^2}{rc}=\frac{(n+\frac12)^2\pi^2}{\tau},
\qquad n=0,1,2,\ldots
$$

The slowest corner is $\gamma_0/(2\pi)=\pi^2f_0/4=393\ \mathrm{kHz}$. With both ends grounded, the lowest mode is $\sin(\pi x/L)$. Its rate is $\pi^2/\tau$ and its corner is $\pi^2f_0=1.57\ \mathrm{MHz}$.

For one contact, let the gate jump by $V$ at $t=0$. The channel charge has had no time to change, so its potential initially follows the gate: $v=V$ for $x>0$. The sine coefficients are

$$
b_n=\frac{2V}{L}\int_0^L\sin(q_nx)\,dx=\frac{2V}{q_nL}.
$$

The spatial mean of $\sin(q_nx)$ is $1/(q_nL)$. The fraction of the final charge that has arrived is one minus the mean of $v/V$:

$$
F(t)=1-\sum_{n=0}^{\infty}w_ne^{-\gamma_nt},
\qquad
w_n=\frac{2}{(q_nL)^2}=\frac{8}{(2n+1)^2\pi^2}.
$$

At $t=\tau=1\ \mathrm{\mu s}$, $F=0.931$. The time $\tau$ is therefore not the time to 63% charge, as it would be for one resistor and one capacitor.

The weights sum to one, because $F(0)=0$. Each exponential approach to equilibrium, $1-e^{-\gamma_nt}$, corresponds to a harmonic response $1/(1+j\omega/\gamma_n)$. Hence

$$
A-jB=\sum_n\frac{w_n}{1+j\omega/\gamma_n},
\qquad
B=\sum_nw_n\frac{\omega/\gamma_n}{1+(\omega/\gamma_n)^2}.
$$

Each term in $B$ rises to $w_n/2$ at $\omega=\gamma_n$ and then falls. Up to $\omega=\gamma_0$ no term has begun to fall, and the faster ones are still rising; the maximum must lie above the slowest corner. Since the terms peak at different frequencies, its height must be less than $\sum_nw_n/2=1/2$.

Numerical maximization gives $f=2.54f_0=404\ \mathrm{kHz}$ and $B=0.417$ for one contact. With two contacts the height is the same, but the frequency is four times larger, 1.62 MHz.

A plot of $G/\omega$ thus has a peak even though the model contains no interface traps. Length provides a way to separate the two causes. At fixed $r$, $c$ and contact arrangement, the charging peak moves as $L^{-2}$. A trap that exchanges carriers locally with the channel has a rate set by local conditions, and that rate does not change with $L$.

### 6. The silicon body and a real transistor

Let the channel also have capacitance $c_b$ per area to an ac-grounded body. Its charge per area becomes $c(v-v_g)+c_bv$, and charge conservation gives

$$
v''=j\omega r[(c+c_b)v-cv_g].
$$

Far from a contact, at high frequency, the channel floats at the capacitive-divider potential $v_p=cv_g/(c+c_b)$. With $k_b^2=j\omega r(c+c_b)$, the one-contact solution is

$$
v=v_p\left\{1-\frac{\cosh[k_b(L-x)]}{\cosh(k_bL)}\right\}.
$$

The current at the channel contact is

$$
\frac Wr v'(0)=\frac{WL}{r}v_pk_b^2\frac{\tanh(k_bL)}{k_bL}
=j\omega Cv_g\frac{\tanh(k_bL)}{k_bL}.
$$

In the last step, $(c+c_b)v_p=cv_g$. The prefactor is still $C$, but the frequency scale becomes

$$
f_{0,b}=\frac{f_0}{1+c_b/c}.
$$

This form holds for the current measured at the channel contact. The gate current differs, because part of it returns through the body.

The chosen parameters correspond to a long n-channel silicon test transistor in strong inversion, with a thin SiO$_2$ gate oxide, at 300 K. A rough mobility $\mu=300\ \mathrm{cm^2/Vs}$, rather low for a good silicon interface at moderate doping, gives an inversion charge $Q=1/(r\mu)$, or $2.1\times10^{12}$ electrons per cm$^2$, and $Q/c=0.33\ \mathrm V$. The electrical oxide thickness is 3.45 nm. This includes the depth of the carriers in the silicon, roughly 2 to 3 nm at this density, so the physical oxide is thinner, between about 2.5 and 3 nm. The length is far greater than in modern logic transistors, and the low value of $f_0$ depends on it: at the same $r$ and $c$, a 10 µm channel would have $f_0=15.9\ \mathrm{MHz}$.

For a rough body doping of $10^{17}\ \mathrm{cm^{-3}}$, the depletion width is 104 nm and $c_b=0.10\ \mathrm{\mu F/cm^2}$. Then

$$
f_{0,b}=\frac{159\ \mathrm{kHz}}{1.10}=145\ \mathrm{kHz},
$$

a reduction of 9%. For current measured at the channel contacts, the two-contact 1% frequency falls by the same factor, from 175 to about 160 kHz.

Temperature can matter more. If mobility varies as $T^{-3/2}$, a rough phonon-scattering law, then at fixed carrier density and $c$ the original $f_0$ falls to about 103 kHz at 400 K. A mobility as low as the one assumed here is only partly limited by phonons, and the other scattering weakens this temperature dependence, so the actual fall is likely to be smaller. Bias also matters: $r$ and $c$ both change with gate voltage, so they must be taken at the bias of the measurement. A dc drain current makes them vary along the channel, and the uniform equation then fails.

Other estimated effects are smaller here. A rough contact resistance of $1\ \mathrm{k\Omega\,\mu m}$ is 0.30% of $R/3$. A trap density of $10^{11}\ \mathrm{cm^{-2}eV^{-1}}$ responds with less than 1% of the channel's own charge response. The oxide field is 1.45 MV/cm, well below a rough breakdown field of 10 MV/cm. Tunnelling depends steeply on the physical oxide thickness, but with less than 1 V across this oxide the leakage admittance remains far below the capacitive admittance at $f_0$. A 10 mV ac amplitude is 3% of $Q/c$, small enough for a linear treatment at the accuracy of these inputs.

The equipotential gate is a further condition. A gate of sheet resistance $r_g$ contacted along one edge charges across its width, and the argument of part 3 adds $r_gW/(3L)$ to the low-frequency series resistance. For a metal or silicided gate of about $10\ \Omega$ per square this is $3\ \Omega$ and negligible. For unsilicided polysilicon of about $300\ \Omega$ per square it is $100\ \Omega$, or 12% of $R/12$, and it lowers the two-contact 1% frequency by an amount comparable to the body correction.

The value 159 kHz follows from $r$, $c$ and $L$ alone. For a particular transistor, the body and the temperature shift it by amounts that exceed its last digit. The numerical output gives the remaining inputs and intermediate values. Its carrier depth, trap response and tunnelling current are crude estimates on the low side, and should not be used as data for a particular transistor.

## Computed results

```
Sheet resistance: 10.0 kohm per square
Gate capacitance per area: 1.00 uF/cm2
Channel length and width: 100, 100 um
Total capacitance C: 100.0 pF
End-to-end resistance R: 10.00 kohm
Charging time tau: 1.000 us
Frequency scale f0: 159.15 kHz
f0 from ladder loss at low frequency: 159.17 kHz
Largest ladder-formula difference in A,B: 5.0e-06
One contact at f0: A = 0.8855, B = 0.2870
Two contacts at f0: A = 0.9918, B = 0.0825
Ladder series resistance, one contact: 3333.3 ohm
Ladder series resistance, two contacts: 833.3 ohm
Loss peak f/f0, one contact: 2.5406
Loss peak height B: 0.4172
Loss peak, one contact: 404.4 kHz
Loss peak, two contacts: 1617.4 kHz
Slowest mode, one contact: 392.7 kHz
Slowest mode, two contacts: 1570.8 kHz
Charged fraction after tau, one contact: 0.9313
1% capacitance loss, one contact: 43.9 kHz
1% capacitance loss, two contacts: 175.4 kHz
Rough temperature: 300 K
Rough electron mobility: 300 cm2/Vs
Rough body doping: 1.0e+17 cm^-3
Rough intrinsic density: 1.0e+10 cm^-3
Inversion density: 2.08e+12 cm^-2
Overdrive Q/c: 0.333 V
Depletion width: 103.8 nm
Body capacitance: 0.0998 uF/cm2
f0 with grounded body: 144.7 kHz
Rough trap density: 1.0e+11 cm^-2 eV^-1
Trap/channel charge response: 0.16 %
Rough contact resistance: 1.0 kohm um
Contact resistance/(R/3): 0.30 %
Electrical oxide thickness: 3.45 nm
Rough mean channel depth: 1.2 nm
Estimated physical oxide: 3.05 nm
Oxide field: 1.45 MV/cm
Rough tunnel barrier: 3.1 eV; mass: 0.4 m_e
Rough tunnelling current: 5e-09 A/cm2
Tunnel/capacitive admittance at f0: 1e-08
Rough transverse mass: 0.19 m_e
Density/(states times kT): 0.51
Carrier inertia, omega times scattering time at f0: 3.2e-08
Chosen ac amplitude: 10 mV
Ac amplitude/overdrive: 3.0 %
Rough f0 at 400 K, fixed density: 103 kHz
```
